# Critical load for trailing-edge chatter cracks

## Result and conventions

A hard agglomerate slides over an oxide film and opens a shallow surface flaw at the rear of the contact. I model the agglomerate as a smooth elastic sphere of radius $R$ and the film as an elastic half-space $z>0$, with $z$ pointing into the solid. The sphere slides in the $+x$ direction. Tensile stress is positive.

On the contact disc $r\le a$ the film carries the Hertz pressure and a friction traction in the sliding direction:

$$p=p_0\sqrt{1-r^2/a^2},\qquad q=\mu p .$$

The trailing edge is the point $(-a,0,0)$. The flaw lies there, in the plane normal to $x$. Its depth is $c$ and its length $\ell$ along $y$ satisfies $c\ll\ell\ll a$, so it acts as a plane-strain edge crack. The film has Young's modulus $E$, Poisson ratio $\nu$ and shear modulus $G$. I write $E'=E/(1-\nu^2)$, and $1/E^*$ is the sum of $1/E'$ for film and sphere.

The flaw opens at the load

$$P=\frac{\pi^3R^2}{6E^{*2}}\left[\frac{K_{Ic}}{Y\,S\sqrt{\pi c}}\right]^3,\qquad S=\frac{1-2\nu}{3}+\frac{\pi\mu(4+\nu)}{8}.$$

Here $S$ is the trailing-edge tension divided by $p_0$, and $Y$ is the edge-crack factor, equal to 1.12 to three figures. Three things must be derived: the relation between $P$ and $p_0$, the factor $S$ and the factor $Y$. I do this once by adding point sources in real space and once by transforms.

## Route 1: point sources

**Pressure and load.** I place polar coordinates at the trailing edge. A loaded point sits at $(-a+s\cos\varphi,\;s\sin\varphi)$ with $|\varphi|<\pi/2$ and $0<s<2a\cos\varphi$. There

$$p=\frac{p_0}{a}\sqrt{s(2a\cos\varphi-s)} .$$

By Boussinesq's solution the normal displacements of the two bodies add up to $w=(1/\pi E^*)\int p\,dA/\rho$, where $\rho$ is the distance from the loaded point. At the edge, the area element $s\,ds\,d\varphi$ cancels $1/s$:

$$\int\frac{p\,dA}{s}=\frac{p_0}{a}\int_{-\pi/2}^{\pi/2}\frac{\pi(2a\cos\varphi)^2}{8}\,d\varphi=\frac{\pi^2ap_0}{4}.$$

At the centre the integral is $2\pi\int_0^a p\,dr=\pi^2ap_0/2$. For $a\ll R$ the sphere is a paraboloid, so $w(0)-w(a)=a^2/2R$. This gives

$$\frac{\pi a p_0}{4E^*}=\frac{a^2}{2R}\quad\Rightarrow\quad a=\frac{\pi p_0R}{2E^*}.$$

The load is $P=\tfrac23\pi a^2p_0$, hence

$$P=\frac{\pi^3R^2p_0^3}{6E^{*2}} .$$

**Stress of one tangential force.** A force $Q$ along $x$ at the origin gives, by Cerruti's solution, the surface displacements

$$u_x=\frac{Q}{2\pi G}\left[\frac{1-\nu}{r}+\frac{\nu x^2}{r^3}\right],\qquad u_y=\frac{Q}{2\pi G}\frac{\nu xy}{r^3}.$$

Away from the force the surface is free, so $\sigma_{zz}=0$ and $\sigma_{xx}=\frac{2G}{1-\nu}(\partial_xu_x+\nu\,\partial_yu_y)$. Differentiation gives

$$\sigma_{xx}=-\frac{Q}{\pi}\left[(1-2\nu)\frac{x}{r^3}+3\nu\frac{x^3}{r^5}\right].$$

It is tensile behind the force, where $x<0$.

**Stress of one normal force.** A force $N$ pressing into the film gives the radial surface displacement $u_r=-(1-2\nu)N/(4\pi Gr)$. The radial and hoop strains are then equal and opposite, and

$$\sigma_{rr}=-\sigma_{\theta\theta}=\frac{(1-2\nu)N}{2\pi r^2}.$$

In a direction at angle $\varphi$ to the $x$ axis this means $\sigma_{xx}=(1-2\nu)N\cos2\varphi/(2\pi r^2)$.

**Sum over the contact.** The vector from a loaded point to the trailing edge is $-s(\cos\varphi,\sin\varphi)$. I set $N=p\,dA$ and $Q=\mu p\,dA$. Every term has the same radial integral:

$$\int_0^{2a\cos\varphi}\frac{p}{s}\,ds=\frac{p_0}{a}\int_0^{L}\sqrt{\frac{L-s}{s}}\,ds=\pi p_0\cos\varphi,\qquad L=2a\cos\varphi .$$

What remains is the angular integral

$$\frac{\sigma_{xx}}{p_0}=\int_{-\pi/2}^{\pi/2}\left\{\frac{1-2\nu}{2}\cos2\varphi\cos\varphi+\mu\left[(1-2\nu)\cos^2\varphi+3\nu\cos^4\varphi\right]\right\}d\varphi .$$

The integrals of $\cos2\varphi\cos\varphi$, $\cos^2\varphi$ and $\cos^4\varphi$ are $2/3$, $\pi/2$ and $3\pi/8$. The friction part is $\mu\pi(1/2-\nu+9\nu/8)=\pi\mu(4+\nu)/8$, and the total is $S$.

**Stress at small depth.** The stress kernel of a point force is homogeneous of degree $-2$ and smooth away from the force. So it is bounded by a constant over $s^2+z^2$, and its $z$ derivative by a constant over $(s^2+z^2)^{3/2}$. The pressure obeys $p\le p_0\sqrt{2s/a}$. I split the contact at $s=z$ and find that the stress at depth $z$ below the edge differs from its surface value by at most a constant times

$$\frac{p_0}{\sqrt a}\left[\int_0^z s^{-1/2}ds+z\int_z^\infty s^{-3/2}ds\right]=4\sqrt{z/a}\;p_0 .$$

All stress components obey this bound. The shear and normal tractions vanish at the edge, so for $c\ll a$ the flaw sees the uniform tension $\sigma=Sp_0$, with a correction of order $\sqrt{c/a}$.

**Edge crack from dislocations.** Uniform tension $\sigma$ on the cracked film is the uncracked state plus a crack whose faces carry the pressure $\sigma$. Let $u$ be the half-opening, and let $\xi$ and $\eta$ be depths divided by $c$. The opening is a distribution of edge dislocations beneath a free surface. With $g=-(E'/2\sigma)\,du/dz$, the elastic field of a dislocation in a half-plane turns the pressure condition into

$$\int_0^1 g(\eta)\left[\frac1{\eta-\xi}-\frac1{\eta+\xi}+\frac{6\xi}{(\eta+\xi)^2}-\frac{4\xi^2}{(\eta+\xi)^3}\right]d\eta=\pi ,$$

for $0<\xi<1$, as a principal value. Near the tip, $u=\frac{4}{E'}\,K\sqrt{(c-z)/2\pi}$. Hence

$$g\to\frac{Y}{\sqrt2\,\sqrt{1-\eta}},\qquad Y=\frac{K}{\sigma\sqrt{\pi c}} .$$

I substitute $\eta=\cos^2(\theta/2)$ and use the unknown $D(\theta)=\tfrac12 g\sin\theta$. It is finite and even at the tip, where $D(0)=Y/\sqrt2$. With $n$ points and the step $\Delta=2\pi/(2n+1)$, I put the dislocations at $\theta_j=(j-\tfrac12)\Delta$ and impose the equation midway between them, at $\theta=k\Delta$ with $k=1,\dots,n$. The principal-value integral becomes a sum with weight $\Delta$. The even parabola through the first two values gives

$$Y=\sqrt2\,\frac{9D_1-D_2}{8}.$$

For $n$ = 30 the linear system yields $Y$ = 1.122.

**Assembly.** The crack opens when $YSp_0\sqrt{\pi c}=K_{Ic}$. Solving for $p_0$ and inserting it into $P=\pi^3R^2p_0^3/6E^{*2}$ gives the stated load.

## Route 2: waves and transforms

**Response to one traction wave.** I write the surface tractions as a sum of waves $e^{i\mathbf k\cdot\mathbf x}$. Let $n$ be the coordinate along $\mathbf k$ and $t$ the transverse one. Each wave is a plane problem that I can solve directly.

- A pressure wave of amplitude $\hat p$ has the Airy function $(\hat p/k^2)(1+kz)e^{-kz}e^{ikn}$. At the surface $\sigma_{nn}=\sigma_{zz}=-\hat p$, so plane strain gives $\sigma_{tt}=-2\nu\hat p$.
- A shear wave $\hat q_n$ along $\mathbf k$ has the Airy function $(\hat q_n/ik)\,z\,e^{-kz}e^{ikn}$. At the surface $\sigma_{nn}=2i\hat q_n$ and $\sigma_{tt}=2i\nu\hat q_n$.
- A shear wave $\hat q_t$ across $\mathbf k$ has the displacement $u_t=(\hat q_t/Gk)e^{-kz}e^{ikn}$. At the surface $\sigma_{nt}=i\hat q_t$.

Let $\theta$ be the angle of $\mathbf k$ to the $x$ axis. For friction along $x$, $\hat q_n=\hat q\cos\theta$ and $\hat q_t=-\hat q\sin\theta$. Rotating the stresses back gives

$$\hat\sigma_{xx}=-\hat p\left[\frac{1+2\nu}{2}+\frac{1-2\nu}{2}\cos2\theta\right]+2i\hat q\left[\left(1+\frac\nu4\right)\cos\theta-\frac\nu4\cos3\theta\right].$$

**Pressure and load.** The Hertz pressure has the transform

$$\hat p=2\pi p_0a^2\,\frac{j_1(ka)}{ka},\qquad j_1(t)=\frac{\sin t}{t^2}-\frac{\cos t}{t}.$$

A pressure wave moves the two surfaces by a total of $\hat w=2\hat p/(E^*k)$. Inside the contact $w$ is a constant minus $r^2/2R$, so $-\nabla^2w=2/R$. At the centre this reads

$$\frac2R=\frac{2p_0}{E^*a}\int_0^\infty t\,j_1(t)\,dt=\frac{\pi p_0}{E^*a}.$$

The integral is the limit $\epsilon\to0$ with a factor $e^{-\epsilon t}$ inserted; it then equals $\arctan(1/\epsilon)-\epsilon/(1+\epsilon^2)$, which tends to $\pi/2$. So $a=\pi p_0R/2E^*$. The value of $\hat p$ at $k=0$ is the load, $P=\tfrac23\pi a^2p_0$, since $j_1(t)/t\to\tfrac13$. Together they give $P=\pi^3R^2p_0^3/6E^{*2}$.

**Stress at the trailing edge.** The angular integral of $\cos m\theta\,e^{i\mathbf k\cdot\mathbf x}$ at $(-a,0)$ is $2\pi i^m(-1)^mJ_m(ka)$. With

$$I_m=\int_0^\infty j_1(t)J_m(t)\,dt$$

the wave sum becomes

$$\frac{\sigma_{xx}}{p_0}=-\frac{1+2\nu}{2}I_0+\frac{1-2\nu}{2}I_2+2\mu\left[\left(1+\frac\nu4\right)I_1+\frac\nu4I_3\right].$$

To find $I_m$ I start from the Laplace transform

$$\int_0^\infty e^{-\lambda t}J_m(t)\,dt=\frac{(\sqrt{\lambda^2+1}-\lambda)^m}{\sqrt{\lambda^2+1}} .$$

I let $\lambda\to-is$ from the right half-plane, with $s=\sin\varphi$ and $0<s<1$. The imaginary part is

$$\int_0^\infty J_m(t)\sin(st)\,dt=\frac{\sin m\varphi}{\cos\varphi}.$$

Since $j_1(t)=\int_0^1s\sin(st)\,ds$,

$$I_m=\int_0^{\pi/2}\sin\varphi\,\sin m\varphi\,d\varphi .$$

So $I_0=0$, $I_1=\pi/4$, $I_2=2/3$ and $I_3=0$. Substitution gives $\sigma_{xx}/p_0=S$.

At depth $z$ each wave acquires a bounded factor of $kz$ that tends to its surface value as $z\to0$. The integrands fall off as $t^{-3/2}$, so dominated convergence carries the limit through the integral. A flaw with $c/a\to0$ therefore sees the uniform tension $Sp_0$.

**Power-law solutions for the edge crack.** I cut the film along the crack line. This leaves a quarter-plane with polar angle $\omega$, measured from the crack line to the free surface at $\omega=\pi/2$. Distances are in units of $c$ in this part. I take the Airy function $\xi^{\lambda+1}f(\omega)$ with

$$f=A\cos(\lambda+1)\omega+B\cos(\lambda-1)\omega+D\left[\sin(\lambda-1)\omega-\frac{\lambda-1}{\lambda+1}\sin(\lambda+1)\omega\right].$$

This choice has no shear on the crack line. The free surface requires $f=f'=0$ at $\omega=\pi/2$, which means

$$(B-A)\sin\frac{\pi\lambda}2=\frac{2\lambda D}{\lambda+1}\cos\frac{\pi\lambda}2,$$

$$A+B=\lambda(B-A)+2D(\lambda-1)\tan\frac{\pi\lambda}2 .$$

On the crack line the normal stress is $\lambda(\lambda+1)(A+B)\xi^{\lambda-1}$, and Hooke's law gives the half-opening $u=-\frac{4}{E'}\,D\,\xi^\lambda$. Eliminating the constants, the stress is $E'\,du/d\xi$ times

$$\frac{\sin^2(\pi\lambda/2)-\lambda^2}{\sin\pi\lambda}=\frac12\tan\frac{\pi\lambda}2\,H(\lambda),\qquad H=1-\frac{\lambda^2}{\sin^2(\pi\lambda/2)} .$$

**Wiener–Hopf equation.** The crack faces, $\xi<1$, carry the stress $-\sigma$. Ahead of the tip, $\xi>1$, the opening is zero and the stress $\tau$ is unknown. Let

$$T(\lambda)=\int_1^\infty\tau\,\xi^{-\lambda}d\xi,\qquad W(\lambda)=E'\int_0^1\frac{du}{d\xi}\,\xi^{-\lambda}d\xi .$$

In a thin strip to the right of the imaginary axis,

$$T-\frac{\sigma}{1-\lambda}=\frac12\tan\frac{\pi\lambda}2\,H\,W .$$

$T$ is analytic to the right of the strip's left border, and $W$ to the left of its right border. I factor the tangent as $M_+M_-$ with

$$M_+=\frac{\Gamma(\frac{1+\lambda}2)}{\Gamma(\frac\lambda2)},\qquad M_-=\frac{\Gamma(\frac{1-\lambda}2)}{\Gamma(1-\frac\lambda2)} .$$

On the imaginary axis $H(it)=1-t^2/\sinh^2(\pi t/2)$ is positive and tends to 1. Cauchy's formula then gives $H=H_+H_-$ with

$$\ln H_+(\lambda)=\frac\lambda\pi\int_0^\infty\frac{\ln H(it)}{\lambda^2+t^2}\,dt,\qquad \mathrm{Re}\,\lambda>0 .$$

I divide the equation by $M_+H_+$ and move the pole at $\lambda=1$ to the other side:

$$\frac{T}{M_+H_+}-\frac{\sigma}{1-\lambda}\left[\frac1{M_+H_+}-\frac1{M_+(1)H_+(1)}\right]=\frac{M_-H_-W}2+\frac{\sigma}{(1-\lambda)M_+(1)H_+(1)} .$$

The left side is analytic on the right, the right side on the left, and both vanish at infinity. By Liouville's theorem both are zero.

For large $\lambda$, $M_+\to\sqrt{\lambda/2}$ and $H_+\to1$, so $T\to\sigma/[\sqrt{2\lambda}\,M_+(1)H_+(1)]$. The tip stress $K/\sqrt{2\pi c(\xi-1)}$ gives $T\to K/\sqrt{2c\lambda}$. Since $M_+(1)=1/\sqrt\pi$, the comparison yields $K=\sigma\sqrt{\pi c}/H_+(1)$, or

$$Y=\exp\left[-\frac1\pi\int_0^\infty\frac{\ln\left(1-t^2/\sinh^2(\pi t/2)\right)}{1+t^2}\,dt\right].$$

The integral gives $Y$ = 1.122, which agrees with the dislocation value within one part in a thousand.

**Assembly.** With $\sigma=Sp_0$ the condition $K=K_{Ic}$ fixes $p_0=K_{Ic}/(YS\sqrt{\pi c})$. The load relation from the wave sum then gives the same $P$.

## A model ceria agglomerate on thermal oxide

All material and contact parameters here are assumed, so the loads belong to this model. The film has $E$ = 70 GPa, $\nu$ = 0.17 and $K_{Ic}$ = 0.75 MPa m$^{1/2}$. The sphere has a modulus of 200 GPa, a Poisson ratio of 0.3 and a radius of 10 µm. The friction coefficient is 0.5 and the flaw depth is 10 nm.

| Quantity | Value |
|---|---|
| $E^*$ | 54.3 GPa |
| $S$ | 1.04 |
| $p_0$ at opening | 3.63 GPa |
| contact radius $a$ | 1.05 µm |
| $c/a$ | 0.00951 |
| critical load $P$ | 8.40 mN |

Halving the friction coefficient multiplies the critical load by 4.50, because $P\propto S^{-3}$. A flaw four times as deep opens at one eighth of the load, because $P\propto c^{-3/2}$.

## What each route assumes

**Both routes** assume:

- isotropic linear elasticity, with the film acting as a half-space;
- a smooth sphere with $a\ll R$, moving slowly enough for static equilibrium;
- the Hertz pressure profile, unchanged by friction, and full slip with $q=\mu p$;
- a flaw normal to the sliding direction, at the trailing edge, with $c\ll\ell\ll a$;
- no residual stress in the film, and crack opening at $K=K_{Ic}$.

**Route 1** takes the Boussinesq and Cerruti displacements and the field of a dislocation beneath a free surface as known. Its $Y$ comes from a finite set of points. Its estimate of the stress below the edge also gives the order of the correction, $\sqrt{c/a}$.

**Route 2** needs no point-force or dislocation solution. It assumes that the tractions can be superposed as waves, that the crack faces have a finite slope at the mouth, and that the tip stress has an inverse-square-root singularity. Its $Y$ is a closed integral. Its dominated-convergence step establishes the limit $c/a\to0$ without a rate.